# Binding Energy of Two Like Charges from Charged Cubic Supercells

## Problem

Two identical point defects, each of charge $q$, sit a fixed distance $d$ apart in a crystal with isotropic dielectric constant $\varepsilon$. Their binding energy is to be found from periodic cubic cells of edge $L$. One cell holds the pair and has charge $2q$. Two others hold one defect each and have charge $q$. A uniform background of opposite charge makes every cell neutral. With $E_0$ the energy of the defect-free cell, define

$$E_b(L)=2E(q)-E(2q)-E_0 ,$$

so that $E_b>0$ means bound.

1. Find the electrostatic energy of each charged cell.
2. Show that the leading finite-size error in $E_b$ is a spurious attraction $\alpha q^2/(\varepsilon L)$, and calculate $\alpha$.
3. Find the next term, and state when the expansion holds.
4. Apply the result to two defects of charge $+e$ on neighbouring nitrogen sites of zinc-blende AlN. Take the rough values $a=0.44$ nm and $\varepsilon=9$, and a chosen short-range attraction $W=0.30$ eV. Use cells of 64, 216, 512 and 1000 atoms, and extrapolate to infinite $L$.

Formulas are in Gaussian form. For numbers, $q^2$ is replaced by $k=e^2/(4\pi\varepsilon_0)=1.440$ eV nm.

## Solution

### What the difference cancels

The term $E_0$ is needed to balance the host atoms: two single-defect cells contain one more host cell than the pair cell does. The host cell is uncharged, so it brings no monopole image energy.

Both sides of the comparison carry total charge $2q$. A common shift $v_0$ of the potential reference therefore changes $E_b$ by $2(qv_0)-(2q)v_0=0$, and the energy of the electron reservoir cancels in the same way. If the reference differs from cell to cell, this cancellation fails and the potentials must first be aligned.

### Screening

Consider one Fourier component of the defect charge, with wavevector $\mathbf G$ and real amplitude $\rho$. Let the medium have susceptibility $\chi$, with $\varepsilon=1+4\pi\chi$. The phase of the polarization amplitude $\mathbf p$ can be chosen so that its bound charge has amplitude $-\mathbf G\cdot\mathbf p$. The field energy plus the cost of polarizing the medium is then, per unit volume and up to a common normalization,

$$u=\frac{2\pi(\rho-\mathbf G\cdot\mathbf p)^2}{G^2}+\frac{p^2}{2\chi}.$$

A component of $\mathbf p$ perpendicular to $\mathbf G$ only costs energy, so $\mathbf p$ is parallel to $\mathbf G$. Setting $du/dp=0$ gives

$$-\frac{4\pi(\rho-Gp)}{G}+\frac{p}{\chi}=0
\quad\Rightarrow\quad
Gp=4\pi\chi(\rho-Gp)
\quad\Rightarrow\quad
\rho-Gp=\frac{\rho}{\varepsilon}.$$

Hence $p=4\pi\chi\rho/(\varepsilon G)$, and

$$u_{\min}=\frac{2\pi\rho^2}{\varepsilon^2G^2}+\frac{8\pi^2\chi\rho^2}{\varepsilon^2G^2}
=\frac{2\pi\rho^2}{\varepsilon^2G^2}(1+4\pi\chi)=\frac{2\pi\rho^2}{\varepsilon G^2}.$$

Each component is reduced by $1/\varepsilon$. The $\mathbf G=0$ component is absent because the cell is neutral. The energies can therefore be worked out in vacuum and divided by $\varepsilon$. This assumes linear response with the same $\varepsilon$ at every wavelength and in every direction.

### The potential of one charge and its images

Let $\psi(\mathbf r)$ be the vacuum potential of a unit point charge at the origin, all its periodic images and the background, with zero average over the cell. Within the central cell

$$\nabla^2\psi=-4\pi\left[\delta(\mathbf r)-\frac1{L^3}\right].$$

Write $\psi=1/r+v(\mathbf r)$. Since $\nabla^2(1/r)=-4\pi\delta(\mathbf r)$, the smooth part obeys $\nabla^2v=4\pi/L^3$. A particular solution is $2\pi r^2/(3L^3)$, because $\nabla^2r^2=6$. What remains is a constant plus harmonic polynomials.

Inversion symmetry removes the odd polynomials. A quadratic one must be unchanged when any axis is reversed or two axes are exchanged. It is then a multiple of $r^2$, which is not harmonic unless its coefficient vanishes. The first survivor has degree four, and since $\psi$ scales as $1/L$ at fixed $\mathbf r/L$, its coefficient scales as $L^{-5}$:

$$\psi(\mathbf r)=\frac1r-\frac{\alpha}{L}+\frac{2\pi r^2}{3L^3}+O\!\left(\frac{r^4}{L^5}\right).\tag{1}$$

This defines $\alpha$: the images and background produce the potential $-\alpha/L$ at the site of the charge.

### Calculating $\alpha$

Group each unit charge with its own cube of background. Such a neutral unit has no dipole, quadrupole or octupole moment, so its outside potential $u$ falls as $r^{-5}$ and the sum over units converges. The sum need not have zero average, however. Its average over one cell is $L^{-3}\int u\,d^3r$, taken over all space. Green's identity, whose surface terms vanish at this rate of decay, gives for the unit's charge density $\rho_u$

$$\int r^2\rho_u\,d^3r=-\frac1{4\pi}\int r^2\nabla^2u\,d^3r=-\frac{6}{4\pi}\int u\,d^3r .$$

The point charge contributes nothing to the left side. The background contributes minus the mean of $r^2$ over the cube, which is $-3\times L^2/12=-L^2/4$. Therefore $\int u\,d^3r=\pi L^2/6$, and the average to be subtracted is $\pi/(6L)$. With lengths in units of $L$,

$$\alpha=\frac{\pi}{6}-\lim_{N\to\infty}\left[\sum_{\mathbf n\ne0,\;|n_i|\le N}\frac1{|\mathbf n|}-\int_{\text{cube of side }2N+1}\frac{d^3r}{r}\right].$$

The case $N=1$ can be done by hand. There are 6 neighbours at distance 1, 12 at $\sqrt2$ and 8 at $\sqrt3$, so the sum is $6+8.485+4.619=19.104$.

For the integral, use $1/r=\tfrac12\nabla\cdot(\mathbf r/r)$ and the divergence theorem. On each face of a unit cube $\mathbf r\cdot\hat{\mathbf n}=1/2$, so the six faces give $\tfrac32\int_{\rm face}dS/r$. In polar coordinates on the face this becomes

$$\int_{\text{unit cube}}\frac{d^3r}{r}=6\int_0^{\pi/4}\left(\sqrt{1+\sec^2\phi}-1\right)d\phi=2.380 .$$

The integral grows as the square of the side, so a cube of side 3 gives $9\times2.380=21.42$. The bracket is $-2.317$, and $\alpha\approx0.524+2.317=2.84$. Carrying the sum to $N=20$ gives 2.83731. An Ewald sum, which splits the lattice sum differently, gives $\alpha=2.837297$.

### Cell energies and the binding energy

For charges $q_i$ at $\mathbf r_i$, the total potential is $\sum_jq_j\psi(\mathbf r-\mathbf r_j)/\varepsilon$. In the energy $\tfrac12\int\rho_{\rm tot}\phi\,d^3r$ the uniform background contributes nothing, because $\phi$ has zero average. The divergent $1/r$ of a charge at its own site belongs to the isolated defect. Call the full energy of an isolated defect $e_1$, measured from the host. Then

$$E(q)=E_0+e_1-\frac{\alpha q^2}{2\varepsilon L}.$$

The pair cell has two such self terms. The mutual energy occurs twice in the double sum, which cancels the factor $\tfrac12$. With a short-range attraction $W$ for everything outside the point-charge model,

$$E(2q)=E_0+2e_1-W-\frac{\alpha q^2}{\varepsilon L}+\frac{q^2}{\varepsilon}\psi(\mathbf d).$$

In $2E(q)-E(2q)-E_0$ the terms $E_0$, $e_1$ and the self terms cancel. What is left is

$$E_b(L)=W-\frac{q^2}{\varepsilon}\psi(\mathbf d).\tag{2}$$

Inserting (1) gives

$$E_b(L)=\underbrace{W-\frac{q^2}{\varepsilon d}}_{E_b(\infty)}+\frac{\alpha q^2}{\varepsilon L}-\frac{2\pi q^2d^2}{3\varepsilon L^3}+O\!\left(\frac{q^2d^4}{\varepsilon L^5}\right).\tag{3}$$

The leading error is positive: **the cells make the pair look too strongly bound by $2.837\,q^2/(\varepsilon L)$.**

Counting monopoles gives the same factor. A cell of charge $Q$ is lowered by $\alpha Q^2/(2\varepsilon L)$. The pair cell is lowered in proportion to $(2q)^2=4q^2$, the two single cells together in proportion to $2q^2$. The excess $2q^2$, times $\alpha/(2\varepsilon L)$, is the result. For unequal charges the excess is $(q_1+q_2)^2-q_1^2-q_2^2=2q_1q_2$, and the error is $\alpha q_1q_2/(\varepsilon L)$. Opposite charges thus look too weakly bound.

The leading term does not depend on $d$, so it is an attraction in the energy balance and exerts no force between the defects. The first spurious force comes from the $L^{-3}$ term. It adds $2\pi q^2d^2/(3\varepsilon L^3)$ to the pair energy, the parabolic well that a charge feels in a uniform background of opposite sign.

### Conditions, and cells of different size

Equation (3) needs $d$ fixed and well below $L$, charges localized within the cell, and the same $\varepsilon$ at every wavelength. The last condition fails in a real crystal, where screening weakens at short wavelengths. Suppose that at small $G$ the factor $1/\varepsilon$ becomes $1/\varepsilon+(1-1/\varepsilon)\lambda^2G^2$, with $\lambda$ a screening length. Because the $\mathbf G=0$ component is missing, $E_b$ then gains $4\pi(1-1/\varepsilon)\lambda^2q^2/L^3$. The $1/L$ term is unchanged, but the $L^{-3}$ coefficient can even change sign: for $\lambda=0.05$ nm and $\varepsilon=9$ the gain is 0.017 eV at $L=1.32$ nm. In real calculations this coefficient should therefore be fitted, not taken from (3), with attention to the noise sensitivity described under Extrapolation. When $d$ is comparable to $L$, equation (2) still holds within the point-charge model, but its expansion is no longer useful.

If each charge is a Gaussian of standard deviation $\sigma$ along each axis, and the two do not overlap, the mean square distance between their elements is $d^2+6\sigma^2$. This replaces $d^2$ in the $L^{-3}$ term. The $1/L$ term is unchanged.

The three charged cells must also have equal edges. With edge $L_1$ for the single defects and $L_2$ for the pair, each referred to its own host cell, the leading error is

$$-\frac{\alpha q^2}{\varepsilon L_1}+\frac{4\alpha q^2}{2\varepsilon L_2}=\frac{\alpha q^2}{\varepsilon}\left(\frac2{L_2}-\frac1{L_1}\right).$$

It vanishes for $L_2=2L_1$, given aligned potentials.

### Numbers for the AlN model

Neighbouring nitrogen sites are $d=a/\sqrt2=0.3111$ nm apart. The isolated repulsion is $1.440/(9\times0.3111)=0.514$ eV, so

$$E_b(\infty)=0.300-0.514=-0.214\ \text{eV}\quad(-20.7\ \text{kJ/mol}).$$

The isolated pair is unbound. The leading error is $2.837\times1.440/(9L)=0.454\ \text{eV nm}/L$. With $E_0=e_1=0$, the cells give, in eV:

| Atoms | $L$ (nm) | $E(q)$ | $E(2q)$ | $E_b(L)$ | $1/L$ term | $E_b$ less $1/L$ term |
|---|---|---|---|---|---|---|
| 64 | 0.88 | −0.2579 | −0.7723 | 0.2565 | 0.5159 | −0.2594 |
| 216 | 1.32 | −0.1720 | −0.4598 | 0.1159 | 0.3439 | −0.2280 |
| 512 | 1.76 | −0.1290 | −0.2957 | 0.0378 | 0.2579 | −0.2201 |
| 1000 | 2.20 | −0.1032 | −0.1954 | −0.0109 | 0.2063 | −0.2173 |

For 216 atoms, for example, $E_b=2(-0.1720)+0.4598=0.116$ eV.

The first three cells report a bound pair, which is the wrong sign. At 1000 atoms the sign is right, but the value is still 0.203 eV too high. In the 64-atom cell the edge nearly equals $\alpha d=0.883$ nm, where the $1/L$ term cancels the whole repulsion. The apparent binding is then close to $W$, and the difference comes mainly from the $L^{-3}$ term, $-0.048$ eV.

Without correction, an error of 0.01 eV would need $L\approx0.454/0.01\approx45$ nm, or about nine million atoms. After the $1/L$ term is removed, the 216-atom result lies 0.014 eV below the isolated value, as the $L^{-3}$ term of $-0.0141$ eV predicts.

The unequal-cell rule can be read from the same table. Single defects at $L_1=0.88$ nm and the pair at $L_2=1.76$ nm give $2(-0.2579)+0.2957=-0.220$ eV, equal to the corrected 512-atom value. In this model the equality is exact, since halving the edge of the two single cells lowers $2E(q)$ by $\alpha q^2/(\varepsilon L_2)$, which is the correction itself.

### Extrapolation

Equation (3) suggests fitting $E_b=A+B/L+C/L^3$. The three largest cells give $A=-0.2140$ eV, against the isolated value $-0.2142$ eV. The slope is $B=0.4532$ eV nm, against the predicted 0.4540 eV nm. These values use unrounded energies; the four-decimal table entries give $A=-0.2136$ eV and $B=0.4522$ eV nm. The fit amplifies errors, because $A=2.59\,E_b(216)-10.89\,E_b(512)+9.31\,E_b(1000)$. Independent errors of 1 meV in the three values move $A$ by about 15 meV and $C$ by about 0.03 eV nm³, as much as $C$ itself. If $\varepsilon$ is known well, fixing $B=\alpha q^2/\varepsilon$ and fitting only $A$ and $C$ is far more stable: from the 216- and 1000-atom cells, 1 meV of noise then moves $A$ by about 1.3 meV.

A straight line in $1/L$ through the 64- and 216-atom cells gives $-0.165$ eV, which is 0.049 eV too high. The neglected cubic term is the main cause. Let $x=1/L$ and let the omitted term be $-cx^3$. The line through its values at $x_1$ and $x_2$ has intercept

$$-cx_2^3+cx_2\frac{x_1^3-x_2^3}{x_1-x_2}=-cx_2^3+cx_2(x_1^2+x_1x_2+x_2^2)=c\,x_1x_2(x_1+x_2).$$

Here $c=2\pi kd^2/(3\varepsilon)=0.0324$ eV nm³, $x_1=1/0.88$ nm$^{-1}$ and $x_2=1/1.32$ nm$^{-1}$, which gives 0.053 eV. This is slightly more than the error found; the higher terms lower it by 0.004 eV.

### How far the model reaches

The lattice constant and $\varepsilon$ are rough values typical of AlN, while $W$ is a free choice. The result is therefore not a prediction that a particular defect pair in AlN is unbound. The most doubtful assumption is continuum screening at 0.31 nm. With electronic screening alone, $\varepsilon\approx4.5$, the repulsion would be 1.03 eV in place of 0.51 eV. In a real calculation such short-range physics is contained in the cell energies, and the image correction addresses only the long-range part.

The choice of $\varepsilon$ must match the calculation. If the ions are held fixed, the high-frequency value applies, and the spurious attraction in the 216-atom cell rises from 0.34 to 0.69 eV.

If the ions relax, a single static $\varepsilon$ is itself an approximation. Zinc-blende AlN is piezoelectric, so the strain around a charge adds screening that depends on direction even at long wavelength. For an assumed piezoelectric constant of 0.6 to 0.9 C/m² and assumed elastic constants $C_{11},C_{12},C_{44}=304,160,193$ GPa, this lowers the $1/L$ term by roughly 2 to 5% (up to 6% for a softer $C_{44}\approx130$ GPa), and the isolated repulsion along $[110]$ by 0.007 to 0.015 eV. In the 216-atom cell that is comparable to the $L^{-3}$ term, and the model leaves it out.

Three further effects, each much smaller than the change between the two values of $\varepsilon$, are estimated for the 216-atom cell:

- A charge width $\sigma=0.05$ nm lowers $E_b$ by 0.002 eV.
- An anisotropic tensor $(8.5,\,8.5,\,10)$, a rough stand-in for the wurtzite phase, changes the leading term by 0.0003 eV relative to using its mean. The isolated repulsion changes more, by $-0.012$ eV for a pair in the plane of the equal components and $+0.030$ eV for a pair along the third axis.
- Letting the cell volume relax raises $E_b$ by about 0.009 eV, for an assumed bulk modulus $K=200$ GPa and an isotropic elastic dipole $P=5$ eV per defect. With $n$ defects in a cell of volume $V$, an equal strain $e$ along each axis costs $\tfrac92KVe^2-3nPe$, whose minimum is $-n^2P^2/(2KV)$. The difference $2E(q)-E(2q)$ then changes by $+P^2/(KV)$. This is the difference between relaxed and fixed cells, not the error of either. In an isotropic medium with shear modulus $\mu$, the fixed cell already lowers $E_b$ by $P^2/[(K+\tfrac43\mu)V]$, about 0.004 eV for $\mu=150$ GPa, so the relaxed cell is about 0.004 eV too high. The estimate counts elastic energy only, and $P$ of a charged defect depends on the potential reference, so the value is an order of magnitude.

At a processing temperature of 1500 K, $k_BT=0.129$ eV. For dilute defects in equilibrium, with all else held fixed, the pair population varies as $\exp(E_b/k_BT)$. The uncorrected 216-atom error of 0.330 eV would overestimate it about 13 times. The numerical output below lists the main values.

## Table of computed values

```
alpha, Ewald: 2.837297 (no unit)
alpha, direct sum of neutral cells: 2.83731 (no unit)
order of remainder in 1/L: 5.013 (no unit)
e^2/(4 pi eps0): 1.43996 eV nm
lattice constant a: 0.44 nm
static eps: 9.0; high-frequency eps: 4.5
pair distance d: 0.3111 nm
alpha*d, edge where 1/L term equals repulsion: 0.8828 nm
chosen short-range attraction: 0.30 eV
isolated pair repulsion: 0.5142 eV
isolated binding energy: -0.2142 eV
isolated binding energy: -20.67 kJ/mol
cell of 64 atoms, L = 0.88 nm:
  E(q) = -0.2579 eV, E(2q) = -0.7723 eV
  apparent binding = 0.2565 eV
  leading attraction = 0.5159 eV
  L^-3 term = -0.0476 eV
  binding after 1/L correction = -0.2594 eV
cell of 216 atoms, L = 1.32 nm:
  E(q) = -0.1720 eV, E(2q) = -0.4598 eV
  apparent binding = 0.1159 eV
  leading attraction = 0.3439 eV
  L^-3 term = -0.0141 eV
  binding after 1/L correction = -0.2280 eV
cell of 512 atoms, L = 1.76 nm:
  E(q) = -0.1290 eV, E(2q) = -0.2957 eV
  apparent binding = 0.0378 eV
  leading attraction = 0.2579 eV
  L^-3 term = -0.0059 eV
  binding after 1/L correction = -0.2201 eV
cell of 1000 atoms, L = 2.20 nm:
  E(q) = -0.1032 eV, E(2q) = -0.1954 eV
  apparent binding = -0.0109 eV
  leading attraction = 0.2063 eV
  L^-3 term = -0.0030 eV
  binding after 1/L correction = -0.2173 eV
three-term fit, 216 to 1000 atoms, intercept: -0.2140 eV
three-term fit slope: 0.4532 eV nm
alpha e^2/(4 pi eps0 eps): 0.4540 eV nm
three-term fit cubic coefficient: -0.0309 eV nm^3
straight line, 64 and 216 atoms, intercept: -0.1654 eV
Neglected effects, 216-atom cell:
  leading attraction with frozen ions: 0.6878 eV
  charge width 0.05 nm lowers E_b by 0.00219 eV
  eps tensor (8.5, 8.5, 10.0) against its mean: 0.00026 eV
  elastic: K = 200 GPa, dipole 5 eV: 0.0087 eV
  kT at 1500 K: 0.1293 eV
  pair population too large by factor 12.9
repulsion with electronic screening only: 1.0285 eV
```
